# Why Electron–Hole Attraction Suppresses Band-Edge Continuum Absorption in a Quantum Wire

**Question.** Light creates an electron and a hole at the same place. They attract each other, so one expects to find them together more often, and absorption above the band gap to grow. In a bulk semiconductor it does. Why does the same attraction weaken the continuum absorption of a quantum wire, most strongly at the band edge, where free carriers would absorb most?

## What the light measures

Take one electron subband and one hole subband, both parabolic along the wire, and a dipole-allowed transition whose matrix element does not vary over the energies of interest. The photon momentum is neglected, so the pair's centre of mass is at rest. What remains is the motion in the separation \(z=z_e-z_h\).

In three dimensions the attraction is \(-1/r\). In a wire it must be averaged over the lateral positions of the two particles, and this removes the singularity at \(z=0\). A simple form with that property is

\[
V(z)=-\frac{1}{|z|+a},\qquad V_0\equiv -V(0)=\frac1a ,
\]

where \(a\) is a fraction of the wire width. Lengths are in excitonic Bohr radii, \((\varepsilon/\mu)a_B\), and energies in excitonic Hartrees, \((\mu/\varepsilon^2)\) Hartree, with \(\mu\) the reduced mass in electron masses and \(\varepsilon\) the relative permittivity. Then

\[
-\tfrac12\varphi''+V\varphi=E\varphi ,
\]

with \(E\) measured from the subband edge.

The pair is created at \(z=0\), so each final state contributes in proportion to \(|\varphi(0)|^2\). This is Elliott's formula. Odd states vanish at \(z=0\) and drop out. For \(E>0\) put \(k=\sqrt{2E}\) and scale the even solution to unit amplitude of oscillation at large \(|z|\). Without attraction it is \(\cos kz\), with \(\varphi(0)^2=1\), so the Sommerfeld factor is

\[
S(E)=\varphi(0)^2 .
\]

For \(k,k'>0\), \(\int_{-\infty}^{\infty}\cos kz\cos k'z\,dz=\pi\delta(k-k')\). A state normalised per unit \(k\) therefore has contact density \(S/\pi\). Since \(dk/dE=1/k\), the absorption per unit energy is

\[
g(E)=\frac{S(E)}{\pi k}.
\]

With \(S=1\) this is the \(1/\sqrt E\) edge of a one-dimensional density of states.

## The mechanism: the pair hurries through contact

Write the equation of motion as

\[
\varphi''=-Q\varphi,\qquad Q(z)=2[E-V(z)] .
\]

Classically \(\sqrt Q\) is the relative speed. It is \(k\) far away and rises to \(\sqrt{2(E+V_0)}\) at contact. In one dimension the particles pass straight through \(z=0\), and the probability of finding them there is inversely proportional to their speed. Attraction speeds them up, so they spend less time together. An even state has an antinode at \(z=0\) with or without attraction, so the ratio of contact densities is the ratio of speeds:

\[
S_{\rm cl}=\sqrt{\frac{E}{E+V_0}} .
\]

This estimate needs a potential that varies slowly over a wavelength, which fails near the edge of a thin wire. The conclusion \(S<1\) does not need it. For \(z>0\) define

\[
W=\varphi^2+\frac{\varphi'^2}{Q}.
\]

Differentiating and inserting \(\varphi''=-Q\varphi\),

\[
W'=2\varphi\varphi'+\frac{2\varphi'(-Q\varphi)}{Q}-\frac{\varphi'^2Q'}{Q^2}
=-\frac{\varphi'^2Q'}{Q^2}.
\]

The attraction weakens with distance, so \(Q'<0\) and \(W\) grows outward. At contact an even state has \(\varphi'(0)=0\), so \(W(0)=\varphi(0)^2=S\). Far away \(Q\to k^2\) and \(W\) becomes the squared amplitude, which is 1. Hence \(S<1\) at every \(E>0\).

The companion quantity \(QW=Q\varphi^2+\varphi'^2\) limits the suppression. Its derivative is

\[
(QW)'=Q'\varphi^2+2Q\varphi\varphi'+2\varphi'(-Q\varphi)=Q'\varphi^2\le 0 .
\]

It falls from \(2(E+V_0)S\) at contact to \(k^2=2E\) far away. Together,

\[
\boxed{\;\frac{E}{E+V_0}<S(E)<1\;}
\]

The proof used an even potential that is finite at contact, weakens steadily with distance and vanishes at infinity. The particular form of the cutoff did not enter.

## Why bulk behaves the other way

For an s state in three dimensions write \(\psi\propto u(r)/r\). With the same softened potential, \(u\) obeys the same equation as \(\varphi\), but \(u(0)=0\). The contact value is now \(\psi(0)\propto u'(0)\). A free wave \(\sin kr\) has \(u'(0)=k\), so the enhancement factor is \(S_{3}=u'(0)^2/k^2\).

Apply the two quantities again. Since \(QW\) falls outward, \(u'(0)^2>k^2\) and \(S_3>1\). Since \(W\) grows outward, \(u'(0)^2/[2(E+V_0)]<1\), so \(S_3<(E+V_0)/E\). The local wave has a smaller amplitude near contact in both cases, but also a shorter wavelength. Bulk absorption samples its slope, which the shorter wavelength steepens; wire absorption samples its height.

Two further cases show what the suppression depends on. If the potential is repulsive, \(+1/(|z|+a)\), and \(E>V_0\), then \(Q\) stays positive but \(Q'>0\). Both inequalities reverse and \(S>1\), because the pair now lingers at contact. Numerical integration of the wave equation at \(E=1.5V_0\), with the cutoff of the example below, gives \(S=1.29\).

Attraction that does not weaken steadily from contact can also enhance. Let a square well of internal wave number \(K>k\) begin where \(\cos kz\) has its first node. The wave enters with zero height and slope \(-k\), so its amplitude inside is \(k/K\). If the well is a quarter of its internal wavelength wide, the wave leaves with zero slope and height \(-k/K\), so the amplitude outside is \(k/K\). Rescaling that amplitude to 1 gives \(S=(K/k)^2>1\). In the wire it is the steady weakening of the attraction away from contact that forces \(S\) below one.

## The formula

For \(z>0\) let \(x=z+a\). The equation becomes

\[
\varphi''+\left(k^2+\frac2x\right)\varphi=0 .
\]

Whittaker's function satisfies \(d^2W_{\kappa,1/2}/d\zeta^2=(\tfrac14-\kappa/\zeta)W_{\kappa,1/2}\). With \(\zeta=-2ikx\), two derivatives in \(x\) bring a factor \(-4k^2\), and the right side becomes \(-k^2+2ik\kappa/x\). This must equal \(-k^2-2/x\), so \(\kappa=i/k\). At large \(x\) the function tends to \(e^{-\zeta/2}\zeta^\kappa\), whose modulus is \(e^{\pi/2k}\) because \((-i)^{i/k}=e^{\pi/2k}\). The outgoing wave of unit amplitude is therefore

\[
H(x)=e^{-\pi/2k}\,W_{i/k,1/2}(-2ikx).
\]

Its flux \(\operatorname{Im}(H^*H')\) does not depend on \(x\) and equals \(k\).

A real solution of unit amplitude is \(\varphi=\operatorname{Re}(e^{i\gamma}H)\). Evenness requires \(\varphi'=0\) at \(x=a\), which is met by \(e^{i\gamma}=i|H'(a)|/H'(a)\). Then

\[
\varphi(0)=\operatorname{Re}\frac{i|H'|H}{H'}
=\frac{\operatorname{Re}(iHH'^*)}{|H'|}
=\frac{\operatorname{Im}(H^*H')}{|H'|}=\frac{k}{|H'(a)|},
\]

\[
\boxed{\;S=\frac{k^2}{|H'(a)|^2}\;}
\]

For the s wave one sets \(u=0\) at \(x=a\) instead. The same steps give \(|u'|=k/|H(a)|\) and \(S_3=1/|H(a)|^2\).

The limit \(a\to0\) separates the two cases. \(H(0)\) is finite: \(W_{\kappa,1/2}(0)=1/\Gamma(1-\kappa)\) and \(|\Gamma(1-i/k)|^2=(\pi/k)/\sinh(\pi/k)\), so

\[
S_3\to\frac{\pi}{k}\,\frac{e^{\pi/k}}{\sinh(\pi/k)}=\frac{2\pi/k}{1-e^{-2\pi/k}},
\]

the Sommerfeld factor of the bare Coulomb potential. But \(H''\approx-2H(0)/x\) near the origin, so \(H'\approx-2H(0)\ln x\) diverges and \(S\to0\). An unsoftened one-dimensional Coulomb attraction would remove the continuum absorption of this model altogether.

## At the band edge

As \(k\to0\) the equation becomes \(\varphi''+(2/x)\varphi=0\), solved by \(\sqrt x\,J_1(t)\) and \(\sqrt x\,Y_1(t)\) with \(t=\sqrt{8x}\). The outgoing combination is \(H=C\sqrt x\,[J_1(t)+iY_1(t)]\). It stays outgoing when continued to large \(x\), because there \(|Q'|/Q^{3/2}\le1/\sqrt{2x}\) is small and the wave is not reflected.

Since \(\sqrt x=t/\sqrt8\), \(d(tJ_1)/dt=tJ_0\) and \(dt/dx=4/t\),

\[
\frac{d}{dx}\left[\sqrt x\,J_1(t)\right]=\frac{4}{\sqrt8}J_0=\sqrt2\,J_0(t),
\]

and likewise for \(Y\). The flux condition fixes \(C\). Using \(J_1Y_0-J_0Y_1=2/(\pi t)\),

\[
k=C^2\sqrt{2x}\,\frac{2}{\pi\sqrt{8x}}=\frac{C^2}{\pi}.
\]

So \(|H'(a)|^2=2\pi k\,(J_0^2+Y_0^2)\), and

\[
S\to\frac{k}{2\pi\left[J_0^2(\sqrt{8a})+Y_0^2(\sqrt{8a})\right]} .
\]

The factor vanishes as \(\sqrt E\), which cancels the \(1/\sqrt E\) of the density of states. The absorption starts from a finite plateau,

\[
g(0)=\frac{1}{2\pi^2\left[J_0^2(\sqrt{8a})+Y_0^2(\sqrt{8a})\right]} .
\]

For \(a\gg1\), \(J_0^2+Y_0^2\to2/(\pi\sqrt{8a})\) and \(S\to k\sqrt{a/2}=\sqrt{E/V_0}\), the classical result at low energy. For \(a\ll1\), \(J_0\approx1\) and \(Y_0\approx(2/\pi)(\tfrac12\ln 2a+\gamma_E)\), with \(\gamma_E\) Euler's constant, so

\[
S\to\frac{\pi k}{2\left[\pi^2+(\ln2a+2\gamma_E)^2\right]},
\]

which falls to zero only logarithmically as the wire is thinned.

The plateau continues the exciton series below the edge. In the outer region a weakly bound state is \(\varphi_n=Bq^{-1/2}\cos\theta\), with \(q=\sqrt Q\). Averaging \(\cos^2\theta\) to \(\tfrac12\), its norm over both sides is \(B^2\int_0dz/q=1\). The phase condition \(\int_0q\,dz=\pi n+\text{const}\), with \(dq/dE=1/q\), gives \(dn/dE=(1/\pi)\int_0dz/q\). Hence \(B^2\,dn/dE=1/\pi\). A continuum state normalised per unit energy has squared amplitude \(1/(\pi k)\) far away, where \(q=k\), so it also has \(B^2=1/\pi\). Near the edge \(|E|\) is negligible beside the attraction in the inner region, so both kinds of state have the same form there, and equal \(B\) means equal contact density. With \(E_\nu=-1/(2\nu^2)\) and \(\nu\) growing by nearly one per even level, \(dn/dE\approx\nu^3\), and \(\nu^3|\varphi_\nu(0)|^2\to g(0)\).

## Where the absorption goes

Consider the amplitude for a pair starting at contact to return there in imaginary time \(\tau\):

\[
K(\tau)=\sum_n|\varphi_n(0)|^2e^{-\tau E_n}+\frac1\pi\int_0^\infty S\,e^{-\tau k^2/2}dk .
\]

Without attraction it is \(K_0=1/\sqrt{2\pi\tau}\). In the path-sum form each path carries a weight \(\exp(-\int V\,d\tau')\), which lies between 1 and \(e^{V_0\tau}\). Therefore

\[
0\le K-K_0\le\frac{e^{V_0\tau}-1}{\sqrt{2\pi\tau}} ,
\]

and the right side vanishes as \(\sqrt\tau\). Letting \(\tau\to0\),

\[
\sum_n|\varphi_n(0)|^2=\frac1\pi\int_0^\infty(1-S)\,dk .
\]

The integral converges because \(1-S<V_0/(E+V_0)\). What the continuum loses, the bound excitons gain. The suppression is a transfer of absorption to lower energy.

## The number

Take a GaAs-like wire of square cross-section with side 10 nm, and rough values \(m_e=0.067\), \(m_h=0.5\), \(\varepsilon=12.9\). Then

\[
\mu=\frac{0.067\times0.5}{0.567}=0.0591,
\]

the excitonic Bohr radius is 11.55 nm and the excitonic Hartree 9.66 meV. The cutoff follows from the wire. With hard walls both particles have lateral density \(\propto\cos^2\) along each axis. Setting \(1/a=\langle1/\rho\rangle\), where \(\rho\) is their lateral distance, gives by quadrature \(a=2.10\) nm, or 0.182 excitonic Bohr radii. The contact depth is \(V_0=9.66/0.182=53.1\) meV.

At \(E=10\) meV the lower bound is \(10/63.1=0.158\) and the classical estimate, the square root of the unrounded bound, is 0.398. The Whittaker formula gives

\[
S(10\ \text{meV})=0.435 .
\]

The s-wave factor for the same potential and energy is 2.16. The free absorption density is \(1/(\pi k)=1.98\) nm⁻¹eV⁻¹, and attraction reduces it to \(1.98\times0.435=0.86\). At other energies:

| \(E\) (meV) | \(S\) | free \(g\) (nm⁻¹eV⁻¹) | actual \(g\) |
|---|---|---|---|
| 1 | 0.145 | 6.27 | 0.91 |
| 3 | 0.249 | 3.62 | 0.90 |
| 20 | 0.569 | 1.40 | 0.80 |

The free edge falls more than fourfold between 1 and 20 meV, while the actual absorption falls by about 12%. The plateau at the edge is 0.91 nm⁻¹eV⁻¹.

Diagonalization on a grid gives a ground exciton bound by 17.5 meV with contact density 0.0820 nm⁻¹. All bound states together (nine from the grid, the rest from the \(1/\nu^3\) law above) hold 0.0852 nm⁻¹, equal at this precision to the strength missing from the continuum, found by integrating \(1-S\). The ground exciton alone takes 96% of it.

The cutoff potential is itself an approximation. The full average \(-\langle(\rho^2+z^2)^{-1/2}\rangle\) has the same contact depth and also weakens steadily, so the bounds hold for it. It gives \(S=0.408\) at 10 meV and a binding of 20.6 meV. The simple cutoff thus costs 7% in \(S\) and 15% in binding, relative to the full potential.

## Beside a real wire

The side and masses are in the range of GaAs wires, but hard walls are an idealisation. Real barriers let the carriers spread, which increases \(a\); doubling \(a\) with all else fixed raises \(S(10\ \text{meV})\) to 0.55. Valence-band mixing can lighten the hole along the wire: a mass of 0.15, with the lateral densities held fixed, gives 0.443. Replacing the static permittivity by a rough high-frequency value, 10.9, gives 0.400 and a binding of 21.7 meV. With a barrier permittivity of about 12, the image-charge factor is only 0.036. None of these changes brings \(S\) near one.

The single-subband assumption limits both the energy range and the accuracy. The second hole subband lies 22.6 meV above the first, and only 47% of the missing strength lies below it. In a symmetric wire its pair with the lowest electron subband has the opposite lateral parity, so it neither absorbs nor mixes with the pair studied here. Asymmetry or valence-band mixing can remove that protection. The next hole subbands with the same parity along each side are 60 meV up. The attraction couples them to the lowest pair by about 12 meV at contact. Including them with the full potential changes \(S(10\ \text{meV})\) only from 0.408 to 0.402 and the binding from 20.6 to 20.8 meV.

Pairs with both particles in excited subbands matter more, although the first lies 191 meV up. They absorb light themselves, and the attraction mixes them into the lowest pair so that the amplitudes add: the two particles also draw together across the wire, as they do in bulk. If all subband pairs share the same interband matrix element, the first of these raise \(S(10\ \text{meV})\) to 0.47. With 25 pair states it is 0.52, with 64 it is 0.54 and with 1024 it is 0.57. The convergence is slow, roughly as the inverse of the highest subband index kept, and extrapolates to about 0.60. Within this hard-wall, parabolic model the single-subband value is therefore too low by about a third. The 64-state set already reaches 1.9 eV above the edge, where those assumptions fail for a real wire, so the size of the correction is only indicative. The bounds proved above do not cover this coupled problem. The suppression and the nearly flat edge remain: with 25 pair states the absorption is 1.07 nm⁻¹eV⁻¹ at 1 meV and 0.96 at 20 meV; with 169 both rise by about 6%, to 1.13 and 1.02. In a real wire other transitions can still overlap the continuum, so the sum rule describes the model better than it describes a measured spectrum at high energy.

Broadening decides whether the plateau can be seen. For a Lorentzian exciton line of half-width 0.5 meV, its tail at the band edge is 5% of the plateau; for 5 meV it is 44%. Changing one side by 0.28 nm shifts the edge by 3.6 meV, so wall roughness matters even in the cold. At 300 K the thermal energy, 25.9 meV, exceeds the binding. That alone does not remove the exciton from the absorption spectrum; what matters there is the line width, which phonons increase. Fields near 29 kV/cm (binding divided by the exciton's rms length of 6.1 nm) or pair densities near \(1.6\times10^6\) cm⁻¹ (one per such length) would disturb the exciton strongly, and the formulas here should not be used there. The continuum is more delicate. Without broadening, a field of only 1 kV/cm along the wire makes the absorption within 10 meV of the edge oscillate between zero and about 2.0 nm⁻¹eV⁻¹. The field reflects the pair on one side, and the absorption vanishes at energies where the resulting standing wave has a node at contact. The smooth plateau is a zero-field result.

For an absorber with negligible field along the wire, a low pair density and a resolved exciton line, the model puts the strong absorption at that line, about 17 to 21 meV below the subband edge. The density-of-states peak expected for free carriers at the edge is not available.

Numbers in the example were calculated in double precision.
